\section*{Office hours: a defect's optical line shape from vertical forces}

\textbf{Student:} I have two electronic states of a defect and the forces on the atoms right after a vertical transition. You claim that these forces and one set of phonons fix the whole shape of the optical band. What has to be assumed?

\textbf{Lecturer:} Six premises. First, each electronic state has a single adiabatic energy surface, and the full states are products of an electronic and a vibrational factor. Second, both surfaces are harmonic. Third, they share the same force constants, so they have the same normal modes and frequencies and differ in the position of the minimum and in energy. Fourth, the electronic dipole matrix element does not depend on the nuclear positions; this is the Condon approximation. Fifth, the temperature is zero, so every mode starts in its ground state. Sixth, the refractive index and the local-field factor are constant across the band.

\textbf{Student:} Which state do the forces belong to? There are two surfaces and two minima.

\textbf{Lecturer:} Call the state before the transition $i$ and the state after it $f$. The vertical force $\mathbf F_a$ is the force on atom $a$ on surface $f$, taken at the minimum of surface $i$. For luminescence, $i$ is the excited state and $f$ the ground state. For absorption the roles are exchanged.

\textbf{Student:} A force is a local slope. Why should it know where the other minimum is?

\textbf{Lecturer:} Because the second and third premises supply the curvature. Let $\mathbf u_a$ be the displacement of atom $a$, of mass $m_a$, from the minimum of $i$. With real mode vectors obeying $\sum_a \mathbf e_{k,a}\cdot\mathbf e_{l,a}=\delta_{kl}$, write
\begin{equation}
\mathbf u_a=\sum_k \frac{\mathbf e_{k,a}}{\sqrt{m_a}}\,Q_k .
\label{modes}
\end{equation}
The kinetic energy is then $\frac12\sum_k P_k^2$ and the initial surface is $V_i=\frac12\sum_k\omega_k^2Q_k^2$, up to a constant. The final surface has the same quadratic part plus a linear part $-\sum_a\mathbf F_a\cdot\mathbf u_a$. Inserting \eqref{modes} gives
\begin{equation}
V_f=V_f(0)+\sum_k\left(\tfrac12\omega_k^2Q_k^2-p_kQ_k\right),\qquad
p_k=\sum_a\frac{\mathbf F_a\cdot\mathbf e_{k,a}}{\sqrt{m_a}} .
\label{vf}
\end{equation}
Now complete the square in each mode:
\begin{equation}
\tfrac12\omega_k^2Q_k^2-p_kQ_k=\tfrac12\omega_k^2(Q_k-q_k)^2-\tfrac12\omega_k^2q_k^2,\qquad
q_k=\frac{p_k}{\omega_k^2}.
\label{shift}
\end{equation}
So $q_k$ is the mass-weighted shift from the minimum of $i$ to the minimum of $f$.

\textbf{Student:} You divide by $\omega_k^2$. A uniform translation of the crystal has zero frequency.

\textbf{Lecturer:} For a translation along a unit vector $\mathbf n$, $\mathbf e_{k,a}$ is proportional to $\sqrt{m_a}\,\mathbf n$, so $p_k$ is proportional to $\mathbf n\cdot\sum_a\mathbf F_a$. The energy does not change when all atoms move together, hence the forces sum to zero and $p_k=0$. Translations decouple from the transition, and from here on $k$ runs over modes with $\omega_k>0$.

\textbf{Student:} And if I had taken the forces at the other minimum, on the other surface?

\textbf{Lecturer:} The shift then runs backwards, so every $q_k$ changes sign and keeps its magnitude. We will see that only $q_k^2$ enters the line shape.

\subsection*{From the golden rule to a line function}

\textbf{Student:} Then let us get to the spectrum. Where do the powers of the photon energy come from?

\textbf{Lecturer:} From Fermi's golden rule with electric-dipole coupling. Let $|0_i\rangle$ be the vibrational ground state of $i$ and $|n_f\rangle$ a vibrational state of $f$ with occupations $n=(n_1,n_2,\dots)$. By the Condon approximation the squared matrix element is a constant times $|\langle n_f|0_i\rangle|^2$. Collect the vibrational part in a line function of the energy $\varepsilon$ given to phonons:
\begin{equation}
L(\varepsilon)=\sum_n|\langle n_f|0_i\rangle|^2\,
\delta\Big(\varepsilon-\sum_k n_k\hbar\omega_k\Big).
\label{line}
\end{equation}
Let $E_0>0$ be the energy difference between the vibrational ground states of the two electronic states. In emission the phonons take their energy from the photon, so $E=E_0-\varepsilon$. In absorption the photon pays for them, so $E=E_0+\varepsilon$.

\textbf{Student:} That explains the delta function. I asked about the prefactor.

\textbf{Lecturer:} For spontaneous emission, the squared vacuum field of one photon mode is proportional to $E$, and the number of photon modes per unit energy is proportional to $E^2$. The emitted photon rate per unit energy is therefore
\begin{equation}
I_{\rm em}(E)\propto E^3A_{\rm em}(E),\qquad A_{\rm em}(E)=L(E_0-E),\qquad E>0 .
\label{em}
\end{equation}
For absorption, the transition rate is proportional to the squared field of the incident light. The absorbed power is $E$ times that rate, and the incident intensity is proportional to the same squared field. Their ratio is the cross section:
\begin{equation}
\sigma_{\rm abs}(E)\propto E\,A_{\rm abs}(E),\qquad A_{\rm abs}(E)=L(E-E_0).
\label{abs}
\end{equation}

\textbf{Student:} So I can't put the same function $A(E)$ into both formulas.

\textbf{Lecturer:} Right. The same $L$ serves both, but $A_{\rm em}$ and $A_{\rm abs}$ are mirror images about $E_0$. Note also that \eqref{em} counts photons. If you record emitted power per unit energy, multiply by one more factor of $E$.

\subsection*{The generating function}

\textbf{Student:} The sum in \eqref{line} runs over all occupations of all modes. With hundreds of modes I can't list them.

\textbf{Lecturer:} You don't have to. Write the delta function as a time integral,
\begin{equation}
\delta(\varepsilon-x)=\frac{1}{2\pi\hbar}\int_{-\infty}^{\infty}e^{i(\varepsilon-x)t/\hbar}\,dt ,
\end{equation}
and \eqref{line} becomes
\begin{equation}
L(\varepsilon)=\frac{1}{2\pi\hbar}\int_{-\infty}^{\infty}e^{i\varepsilon t/\hbar}\,G(t)\,dt,\qquad
G(t)=\sum_n|\langle n_f|0_i\rangle|^2e^{-i\sum_kn_k\omega_kt}.
\label{fourier}
\end{equation}
By the third premise both Hamiltonians are sums over the same modes. Their states are products over $k$, so the overlaps are products and $G(t)$ is a product of single-mode sums.

\textbf{Student:} You still need the overlap of two displaced oscillators for every $n$. Is that a page of Hermite polynomials?

\textbf{Lecturer:} A ladder operator does it in three lines. Take one mode and drop its index. The lowering operators of $i$ and $f$ are
\begin{equation}
a=\frac{\omega Q+iP}{\sqrt{2\hbar\omega}},\qquad
b=\frac{\omega(Q-q)+iP}{\sqrt{2\hbar\omega}}=a-\beta,\qquad
\beta=q\sqrt{\frac{\omega}{2\hbar}} .
\end{equation}
Since $a|0_i\rangle=0$, we have $b|0_i\rangle=-\beta|0_i\rangle$. Project this on $\langle n_f|$ and use $\langle n_f|b=\sqrt{n+1}\,\langle(n+1)_f|$:
\begin{equation}
\sqrt{n+1}\,\langle(n+1)_f|0_i\rangle=-\beta\,\langle n_f|0_i\rangle .
\end{equation}
Iterating from $n=0$ and squaring gives $|\langle n_f|0_i\rangle|^2=|\langle0_f|0_i\rangle|^2\,\beta^{2n}/n!$. The states $|n_f\rangle$ are complete, so these numbers sum to one, which fixes $|\langle0_f|0_i\rangle|^2=e^{-\beta^2}$. With the mode index restored,
\begin{equation}
|\langle n_f|0_i\rangle|^2=\prod_k e^{-S_k}\frac{S_k^{n_k}}{n_k!},\qquad
S_k=\beta_k^2=\frac{\omega_kq_k^2}{2\hbar}.
\label{poisson}
\end{equation}
$S_k$ is the partial Huang--Rhys factor. It is the mean number of phonons put into mode $k$, because it is the mean of that Poisson distribution.

\textbf{Student:} And the time factor?

\textbf{Lecturer:} It multiplies $S_k$ inside the exponential series:
\begin{equation}
\sum_{n=0}^{\infty}e^{-S_k}\frac{(S_ke^{-i\omega_kt})^n}{n!}=\exp\left(S_ke^{-i\omega_kt}-S_k\right).
\end{equation}
The product over modes turns into a sum in the exponent:
\begin{equation}
G(t)=\exp[S(t)-S(0)],\qquad S(t)=\sum_kS_ke^{-i\omega_kt}.
\label{G}
\end{equation}
Combining \eqref{vf}, \eqref{shift} and \eqref{poisson} gives the spectral density directly from the forces:
\begin{equation}
J(\varepsilon)=\sum_kS_k\,\delta(\varepsilon-\hbar\omega_k),\qquad
S_k=\frac{1}{2\hbar\omega_k^3}\left(\sum_a\frac{\mathbf F_a\cdot\mathbf e_{k,a}}{\sqrt{m_a}}\right)^2,
\label{J}
\end{equation}
with $S(t)=\int_0^\infty J(\varepsilon)e^{-i\varepsilon t/\hbar}d\varepsilon$. Equations \eqref{em}, \eqref{abs}, \eqref{fourier}, \eqref{G} and \eqref{J} together are the result.

\textbf{Student:} I distrust signs in Fourier transforms. How do I know that phonons don't add energy to the emitted photon?

\textbf{Lecturer:} Compute the mean phonon energy. From \eqref{fourier}, $G(t)$ is the average of $e^{-i\varepsilon t/\hbar}$, so
\begin{equation}
\langle\varepsilon\rangle=i\hbar\,G'(0)=\sum_kS_k\hbar\omega_k=\tfrac12\sum_k\omega_k^2q_k^2\ge0 .
\label{mean}
\end{equation}
This is the energy released in \eqref{shift} when the atoms relax on surface $f$. It is positive, and $E=E_0-\varepsilon$ then lowers the emitted energy.

\textbf{Student:} Suppose the modes become dense and $J$ becomes a smooth, integrable function. Does the sharp zero-phonon line disappear?

\textbf{Lecturer:} No. By the Riemann--Lebesgue lemma $S(t)\to0$ at long times, so $G(t)\to e^{-S(0)}$. The Fourier transform of that constant is a delta function at $\varepsilon=0$ with weight $e^{-S(0)}$.

\textbf{Student:} With discrete modes I get nothing but delta functions. How do I plot them?

\textbf{Lecturer:} Give each line a Gaussian shape of standard deviation $\sigma$. That multiplies $G(t)$ by $e^{-\sigma^2t^2/2\hbar^2}$. Since $G(-t)=G(t)^*$, the integral can be written over positive times with a real integrand:
\begin{equation}
\begin{split}
L_\sigma(\varepsilon)=\frac{1}{\pi\hbar}\int_0^\infty & e^{-\sigma^2t^2/2\hbar^2}\,
e^{\sum_kS_k(\cos\omega_kt-1)}\\
&\times\cos\Big(\frac{\varepsilon t}{\hbar}-\sum_kS_k\sin\omega_kt\Big)dt .
\end{split}
\label{real}
\end{equation}

\subsection*{What the factor $E^3$ does to the zero-phonon share}

\textbf{Student:} Then $e^{-S(0)}$ is the fraction of photons in the zero-phonon line?

\textbf{Lecturer:} It is the fraction of the area of $L$. The photon fraction carries the weight $E^3$. The logarithm of $G$ is $\sum_kS_k(e^{-i\omega_kt}-1)$; expanding it in $t$ gives the cumulants of $\varepsilon$, namely $\kappa_j=\sum_kS_k(\hbar\omega_k)^j$. Here $\kappa_1$ is the mean, $\kappa_2$ the variance and $\kappa_3$ the third central moment. Put $M=E_0-\kappa_1$ and $E=M-(\varepsilon-\kappa_1)$, cube, and average:
\begin{equation}
\langle E^3\rangle=M^3+3M\kappa_2-\kappa_3,\qquad
w_0=\frac{E_0^3\,e^{-S(0)}}{\langle E^3\rangle}.
\label{share}
\end{equation}

\textbf{Student:} That average includes $\varepsilon>E_0$, where no photon can be emitted.

\textbf{Lecturer:} Good objection. Equation \eqref{share} is usable when the terms with $\varepsilon>E_0$ contribute too little to matter at the accuracy wanted. We will check that with numbers.

\subsection*{Illustration: a model of the divacancy in 4H-SiC}

\textbf{Student:} Let us do the neutral divacancy, at the $hh$ and $kk$ sites.

\textbf{Lecturer:} We take a model of it. A silicon atom and a neighbouring carbon atom are missing, and in the $hh$ and $kk$ configurations the line joining the two vacancies lies along the $c$ axis. Three carbon atoms surround the silicon vacancy and three silicon atoms the carbon vacancy. I assume that the vertical forces act on these six atoms, perpendicular to the axis and pointing away from it, with equal size and equal angles within each triple. Each triple then has zero total force, as required.

\textbf{Student:} And the modes?

\textbf{Lecturer:} I assume that two modes couple, the same two at both sites, with energies $\hbar\omega_1=35$ meV and $\hbar\omega_2=75$ meV. With $\mathbf n_a$ the outward unit vector of atom $a$, I assume
\begin{equation}
\mathbf e_{1,a}=\frac{\mathbf n_a}{\sqrt3}\times
\begin{cases}3/5&\text{(C)}\\4/5&\text{(Si)}\end{cases}\qquad
\mathbf e_{2,a}=\frac{\mathbf n_a}{\sqrt3}\times
\begin{cases}4/5&\text{(C)}\\-3/5&\text{(Si)}\end{cases}
\end{equation}
These two vectors are orthonormal. Each triple contributes three equal terms to $p_k$, and $3/\sqrt3=\sqrt3$, so
\begin{equation}
p_1=\sqrt3\left(\frac{3F_{\rm C}}{5\sqrt{m_{\rm C}}}+\frac{4F_{\rm Si}}{5\sqrt{m_{\rm Si}}}\right),\qquad
p_2=\sqrt3\left(\frac{4F_{\rm C}}{5\sqrt{m_{\rm C}}}-\frac{3F_{\rm Si}}{5\sqrt{m_{\rm Si}}}\right).
\end{equation}
The masses are 12.011 amu for carbon and 28.085 amu for silicon. For emission, the assumed forces on the ground-state surface at the excited-state minimum are $F_{\rm C}=0.6$ and $F_{\rm Si}=0.1$ eV/\AA{} at $hh$, and $F_{\rm C}=0.55$ and $F_{\rm Si}=0.2$ eV/\AA{} at $kk$. For both sites I assume $E_0=1.1$ eV.

\textbf{Student:} Let me run $hh$ through the formulas. Equation \eqref{shift} gives $q_1=0.703$ and $q_2=0.164$ amu$^{1/2}$\,\AA. The rest follows from \eqref{poisson}, \eqref{mean} and \eqref{share}:

\begin{center}
\begin{tabular}{lcc}
Model quantity & $hh$ & $kk$\\ \hline
$S_1$ & 2.07 & 2.30\\
$S_2$ & 0.240 & 0.162\\
$S(0)$ & 2.31 & 2.46\\
$\langle\varepsilon\rangle$ (meV) & 90.5 & 92.6\\
$e^{-S(0)}$ & 0.0992 & 0.0853\\
$w_0$ & 0.127 & 0.110
\end{tabular}
\end{center}

\textbf{Student:} But look at this. The $hh$ model has the larger value of $\sum_kp_k^2$, and yet $kk$ has the larger $S(0)$. Did I make a mistake?

\textbf{Lecturer:} No. Equation \eqref{J} divides $p_k^2$ by $\omega_k^3$. The $kk$ forces have the larger projection on the softer mode, and that outweighs their smaller total. The length of the force vector alone does not order the Huang--Rhys factors.

\textbf{Student:} What about the forbidden energies in \eqref{share}?

\textbf{Lecturer:} Sum explicitly over $n_1\le14$ and $n_2\le7$. All these terms have positive photon energy, and at both sites their $E^3$-weighted sum agrees with $\langle E^3\rangle$ to within one part in $10^6$. The total probability left outside is below $10^{-6}$, and any allowed term there has $E<E_0$. So the three figures of $w_0$ are safe. They exceed $e^{-S(0)}$ because $E^3$ favours the line with the highest photon energy.

\textbf{Student:} Then the two prefactors should also show up in the first sideband.

\textbf{Lecturer:} They do. For $hh$, compare the line with one phonon in mode 1 to the zero-phonon line. In emission the ratio is $S_1(1-\hbar\omega_1/E_0)^3=1.88$. In absorption it is $S_1(1+\hbar\omega_1/E_0)=2.14$. With an assumed broadening $\sigma=7$ meV, the time integral \eqref{real} at $\varepsilon=\hbar\omega_1$ gives $L_\sigma=11.7$ eV$^{-1}$, and the explicit sum of Gaussian lines gives the same value. For the $hh$ model, that checks the time integral against the explicit sum at this energy.